**Static local fields, the false tail of S(q), and the ESA repair**

The program tests why the zero-frequency local field G(q,0) of the electron gas, used at all frequencies, gives S(q) → 1 + 4t_c/(3q²) instead of the cusp tail 1 − 8πn g(0)/q⁴. Here S is the static structure factor, n the density, t_c the interacting minus the ideal kinetic energy per electron, and g(0) the contact value of the pair function, all in atomic units. For two interacting electrons on a ring, diagonalization gives the full dynamic response; the program asserts the predicted frequency dependence of the kernel, its vanishing weighted average, the rms width of the exact spectrum and the false shift produced by a frozen kernel. For the electron gas it asserts both large-q tails and the linear growth of the static-field contact value with momentum cutoff. It also asserts that the effective static approximation (ESA) has a smaller interaction-energy error than the static field at r_s = 2 and 4. At r_s = 4 the output shows that error falling from 0.190 to 0.041 eV per electron, relative to a reference built from the Perdew–Wang correlation energy. Most of this gain comes from stopping the growth of G, and the result still depends on where the crossover is placed.

## Program and output

```python
# Result under test: in the electron gas the exact static local field G(q,0)
# grows as q^2 t_c/(6 pi n). Used at all frequencies it gives the false tail
# S(q) -> 1 + 4 t_c/(3 q^2); the true tail is 1 - 8 pi n g(0)/q^4, which a
# frequency-independent G reproduces only if G -> 1 - g(0).
# The effective static approximation (ESA) crosses over to that limit.
# Symbols (atomic units): n density, kF Fermi wave number, Q = q/kF,
# t_c interacting minus ideal kinetic energy per electron, g(0) contact value
# of the pair function, S static structure factor, eps = q^2/2.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import iv
from pyscf.dft import libxc

EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
pi = np.pi


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# ---------- inputs for the electron gas ----------
def density(rs):
    return 3 / (4 * pi * rs**3)


def fermi(rs):
    return (3 * pi**2 * density(rs))**(1 / 3)


def eps_c(rs):
    """Perdew-Wang correlation energy per electron."""
    a = 0.0310907
    s = np.sqrt(rs)
    d = 2 * a * (7.5957 * s + 3.5876 * rs + 1.6382 * rs * s + 0.49294 * rs**2)
    return -2 * a * (1 + 0.21370 * rs) * np.log1p(1 / d)


def slope(f, x, h=1e-3):
    return (f(x + h) - f(x - h)) / (2 * h)


def kinetic_c(rs):
    return -slope(lambda r: r * eps_c(r), rs)


def contact(rs):
    """Gori-Giorgi and Perdew fit of g(0)."""
    d = 0.7524
    poly = (1 - (0.7317 - d) * rs + 0.08193 * rs**2
            - 0.01277 * rs**3 + 0.001859 * rs**4)
    return 0.5 * poly * np.exp(-d * rs)


def contact_ladder(rs):
    """Yasuhara ladder formula for g(0)."""
    z = 4 * np.sqrt((4 / (9 * pi))**(1 / 3) * rs / pi)
    return (z / iv(1, z))**2 / 8


def g_static(Q, rs):
    """Corradini-Del Sole-Onida-Palummo static local field."""
    kF, n = fermi(rs), density(rs)
    mu_c = lambda r: eps_c(r) - r / 3 * slope(eps_c, r)
    dmu_dn = slope(mu_c, rs) * (-rs / (3 * n))
    A = 0.25 - kF**2 / (4 * pi) * dmu_dn
    C = pi / (2 * kF) * kinetic_c(rs)
    x = np.sqrt(rs)
    B = (1 + 2.15 * x + 0.435 * x**3) / (3 + 1.57 * x + 0.409 * x**3)
    g = B / (A - C)
    alpha = 1.5 / rs**0.25 * A / (B * g)
    beta = 1.2 / (B * g)
    return (C * Q**2 + B * Q**2 / (g + Q**2)
            + alpha * Q**4 * np.exp(-beta * Q**2))


def g_esa(Q, rs, xm=2.5, limit=None):
    limit = 1 - contact(rs) if limit is None else limit
    act = 0.5 * (1 + np.tanh(3 * (Q - xm)))
    return (1 - act) * g_static(Q, rs) + act * limit


# ---------- response and structure factor ----------
def chi_ideal(Q, u, kF):
    """Ideal response at imaginary frequency i u q kF."""
    p, m = 1 + Q / 2, 1 - Q / 2
    log = np.log1p(2 * Q / (u**2 + m**2))
    body = (1 + (1 - Q**2 / 4 + u**2) / (2 * Q) * log
            - u * (np.arctan(p / u) + np.arctan(m / u)))
    return -kF / (2 * pi**2) * body


THETA, WTHETA = gauss(0, pi / 2, 200)


def s_ideal_minus_1(Q):
    return np.where(Q < 2, 0.75 * Q - Q**3 / 16 - 1, 0.0)


def s_minus_1(Q, G, rs):
    Q = np.atleast_1d(np.asarray(Q, float))
    G = np.broadcast_to(G, Q.shape)
    kF, n = fermi(rs), density(rs)
    scale = (1 + Q / 2)[:, None]
    u = scale * np.tan(THETA)
    du = scale / np.cos(THETA)**2 * WTHETA
    chi0 = chi_ideal(Q[:, None], u, kF)
    f = (4 * pi / (Q * kF)**2 * (1 - G))[:, None]
    assert np.all(1 - chi0 * f > 0)
    change = np.sum(chi0**2 * f / (1 - chi0 * f) * du, axis=1) * Q * kF**2
    return s_ideal_minus_1(Q) - change / (pi * n)


def panels(edges, count=28):
    parts = [gauss(a, b, count) for a, b in zip(edges[:-1], edges[1:])]
    return [np.concatenate(z) for z in zip(*parts)]


QIN, WIN = panels([0, 0.5, 1, 2, 3, 4, 8])
TINV, WINV = gauss(0, 1, 28)
QALL = np.concatenate([QIN, 8 / TINV])
WALL = np.concatenate([WIN, 8 / TINV**2 * WINV])


def energy(s1, rs, mask=True):
    return fermi(rs) / pi * np.sum(WALL * s1 * mask)


def contact_cut(field, rs, edges):
    q, w = panels(edges)
    return 1 + 1.5 * np.sum(w * q**2 * s_minus_1(q, field(q, rs), rs))


# ---------- tests of inputs and basic formulas ----------
for r in (2.0, 4.0, 10.0):
    rho = np.array([density(r)])
    exc = libxc.eval_xc(",lda_c_pw", rho, deriv=1)[0]
    fxc = libxc.eval_xc("lda_x,lda_c_pw", rho, deriv=2)[2]
    assert abs(np.ravel(exc)[0] - eps_c(r)) < 1e-5
    compress = -fermi(r)**2 / (4 * pi) * np.ravel(fxc[0])[0]
    assert abs(g_static(0.01, r) / 0.01**2 / compress - 1) < 2e-3
    assert abs(contact(r) - contact_ladder(r)) < 0.015

rs = 4.0
kF, n, tc, g0 = fermi(rs), density(rs), kinetic_c(rs), contact(rs)
ex = -3 * kF / (4 * pi)
assert abs(energy(s_ideal_minus_1(QALL), rs) / ex - 1) < 1e-6
u1 = 1.5 * np.tan(THETA)
s_num = -np.sum(chi_ideal(1.0, u1, kF) * 1.5 / np.cos(THETA)**2
                * WTHETA) * kF**2 / (pi * n)
assert abs(s_num - (0.75 - 1 / 16)) < 1e-3

# static ideal response at large q measures the kinetic energy
Qbig = 30.0
qbig = Qbig * kF
t0 = 0.3 * kF**2
excess = -chi_ideal(Qbig, 1e-9, kF) * qbig**2 / (4 * n) - 1
assert abs(excess * qbig**2 / (8 * t0 / 3) - 1) < 0.02

# Coulomb cusp from the exact two-electron scattering wave
krel, h = 0.5, 1e-3
wave = lambda r: float(mp.re(mp.coulombf(0, 0.5 / krel, krel * r))) / r
cusp = 2 * np.log(wave(2 * h) / wave(h)) / h
assert abs(cusp - 1) < 5e-3
# a pair function with that cusp has the stated q^-4 tail
gt, qt = 0.4, 40.0
decay = gt / (1 - gt)
integral = quad(lambda r: -(1 - gt) * r * np.exp(-decay * r), 0, 60,
                weight="sin", wvar=qt, epsabs=1e-11, limit=400)[0]
assert abs(4 * pi / qt * integral / (-8 * pi * gt / qt**4) - 1) < 0.01

# ---------- exact interacting model: two electrons on a ring ----------
L, V0, width, M, j = 6.0, 2.0, 0.6, 40, 40
k0 = 2 * pi / L


def pair_matrix(a):
    k = k0 * (a[:, None] - a[None, :])
    return V0 * width * np.sqrt(2 * pi) * np.exp(-(width * k)**2 / 2) / L


m = np.arange(-M, M + 1)
e0, vec = np.linalg.eigh(np.diag((k0 * m)**2) + pair_matrix(m))
c = vec[:, 0]
assert np.allclose(c, c[::-1], atol=1e-9)
t_ring = 0.5 * np.sum(c**2 * (k0 * m)**2)
a = np.arange(-M, M + j + 1)
kicked = np.zeros(a.size)
kicked[:m.size] += c
kicked[j:j + m.size] += c
ham = np.diag(0.5 * k0**2 * (a**2 + (j - a)**2)) + pair_matrix(a)
ej, vj = np.linalg.eigh(ham)
gap = ej - e0[0]
weight = (vj.T @ kicked)**2 / 2
q_ring = k0 * j
eps = q_ring**2 / 2


def response(w):
    return np.sum(2 * weight * gap / (gap**2 + w**2))


def kernel(w):
    """Density times (1/chi - 1/chi0) at imaginary frequency."""
    return (eps**2 + w**2) / (2 * eps) - 1 / response(w)


s_exact = weight.sum()
s_frozen = np.sqrt(eps * response(0.0) / 2)
mean = np.sum(weight * gap) / s_exact
spread = np.sqrt(np.sum(weight * (gap - mean)**2) / s_exact)
frozen_shift = np.sqrt(2 * eps / response(0.0)) - eps
assert abs(np.sum(weight * gap) / eps - 1) < 1e-9
ratios = []
for x in (0.0, 1.0, 10.0):
    ratio = kernel(x * eps) / (2 * t_ring)
    ratios.append(ratio)
    assert abs(ratio / ((1 - 3 * x**2) / (1 + x**2)) - 1) < 0.03
th, wth = gauss(0, pi / 2, 60)
wt = np.cos(th)**2 * wth
average = (np.sum(wt * [kernel(eps * np.tan(y)) for y in th])
           / wt.sum() / kernel(0.0))
assert abs(average) < 0.02
assert abs((s_frozen - 1) / (4 * t_ring / q_ring**2) - 1) < 0.03
assert abs(s_exact - 1) < 0.01 * (s_frozen - 1)
assert abs(spread / (q_ring * np.sqrt(2 * t_ring)) - 1) < 0.03
assert abs(frozen_shift / (-2 * t_ring) - 1) < 0.03

# ---------- tails in the electron gas ----------
tail_static = s_minus_1(Qbig, g_static(Qbig, rs), rs)[0]
tail_esa = s_minus_1(Qbig, g_esa(Qbig, rs), rs)[0]
ratio_static = tail_static / (4 * tc / (3 * qbig**2))
ratio_esa = tail_esa / (-8 * pi * n * g0 / qbig**4)
assert abs(ratio_static - 1) < 0.03
assert abs(ratio_esa - 1) < 0.03

edges20 = [0, 0.5, 1, 2, 3, 4, 8, 20]
cut = {}
for name, field in (("static", g_static), ("ESA", g_esa)):
    cut[name] = [contact_cut(field, rs, edges20),
                 contact_cut(field, rs, edges20 + [40])]
growth = (cut["static"][1] - cut["static"][0]) / 20
assert abs(growth / (2 * tc / kF**2) - 1) < 0.03
assert abs(cut["ESA"][1] - cut["ESA"][0]) < 0.02

# ---------- printed results ----------
print(f"Ring: length {L*ANG:.4f} A, barrier {V0*EV:.3f} eV, "
      f"width {width*ANG:.4f} A")
print(f"Ring: q = {q_ring/ANG:.3f} 1/A, recoil energy {eps*EV:.2f} eV")
print(f"Ring: t_c per electron = {t_ring*EV:.4f} eV")
print("Ring: kernel/(2 t_c/n) at w/eps = 0, 1, 10: "
      + ", ".join(f"{x:.4f}" for x in ratios))
print(f"Ring: weighted kernel average / static value = {average:.5f}")
print(f"Ring: exact S-1 = {s_exact-1:.2e}, frozen S-1 = {s_frozen-1:.4e}")
print(f"Ring: predicted frozen S-1 = {4*t_ring/q_ring**2:.4e}")
print(f"Ring: exact spectral mean - recoil = {(mean-eps)*EV:.5f} eV, "
      f"rms width = {spread*EV:.3f} eV")
print(f"Ring: frozen-kernel peak shift = {frozen_shift*EV:.4f} eV")
print(f"Gas: r_s = {rs:.1f}, n = {n/ANG**3:.6f} 1/A^3, "
      f"kF = {kF/ANG:.4f} 1/A")
print(f"Gas: eps_c = {eps_c(rs)*EV:.4f} eV, t_c = {tc*EV:.4f} eV")
print(f"Gas: g(0) fit = {g0:.4f}, ladder = {contact_ladder(rs):.4f}")
print(f"Gas: coefficient of Q^2 in static G = {pi*tc/(2*kF):.5f}")
print("Q, G static, G ESA, S static, S ESA (dimensionless):")
for Q in (1.0, 2.0, 2.5, 3.0, 4.0, 6.0, 8.0):
    gs, ge = g_static(Q, rs), g_esa(Q, rs)
    print(f"  {Q:.1f}  {gs:.4f}  {ge:.4f}  "
          f"{1+s_minus_1(Q, gs, rs)[0]:.5f}  "
          f"{1+s_minus_1(Q, ge, rs)[0]:.5f}")
print(f"Q = 30: S-1 static = {tail_static:.3e}, ESA = {tail_esa:.3e}")
print(f"Q = 30: ratio to tail law, static {ratio_static:.4f}, "
      f"ESA {ratio_esa:.4f}")
for name in cut:
    print(f"Contact value, {name}, cutoff Q = 20 and 40: "
          f"{cut[name][0]:.4f}, {cut[name][1]:.4f}")
print(f"Contact growth per unit Q: {growth:.5f}, "
      f"law {2*tc/kF**2:.5f}")
print("Interaction energy per electron in eV:")
print("  r_s, reference, RPA, static, ESA, static error, ESA error")
for r in (2.0, 4.0, 10.0):
    ref = -3 * fermi(r) / (4 * pi) + 2 * eps_c(r) + r * slope(eps_c, r)
    v_rpa = energy(s_minus_1(QALL, 0.0, r), r)
    v_st = energy(s_minus_1(QALL, g_static(QALL, r), r), r)
    v_esa = energy(s_minus_1(QALL, g_esa(QALL, r), r), r)
    print(f"  {r:.0f}  " + "  ".join(f"{x*EV:.4f}" for x in
          (ref, v_rpa, v_st, v_esa, v_st - ref, v_esa - ref)))
    assert v_st > v_esa
    if r < 5:
        assert abs(v_esa - ref) < abs(v_st - ref)
diff = (s_minus_1(QALL, g_static(QALL, rs), rs)
        - s_minus_1(QALL, g_esa(QALL, rs), rs))
low = energy(diff, rs, QALL < 4)
mid = energy(diff, rs, (QALL > 4) & (QALL < 8))
high = energy(diff, rs, QALL > 8)
print(f"r_s = 4, static - ESA from Q<4, 4-8, >8: "
      f"{low*EV:.4f}, {mid*EV:.4f}, {high*EV:.4f} eV")
for xm in (2.0, 3.0):
    v = energy(s_minus_1(QALL, g_esa(QALL, rs, xm), rs), rs)
    print(f"r_s = 4, ESA with crossover at Q = {xm:.1f}: {v*EV:.4f} eV")
v_one = energy(s_minus_1(QALL, g_esa(QALL, rs, 2.5, 1.0), rs), rs)
print(f"r_s = 4, crossover to 1 instead of 1-g(0): {v_one*EV:.4f} eV")
print("checks complete")
```

It prints:

```
Ring: length 3.1751 A, barrier 54.423 eV, width 0.3175 A
Ring: q = 79.157 1/A, recoil energy 23872.50 eV
Ring: t_c per electron = 1.8113 eV
Ring: kernel/(2 t_c/n) at w/eps = 0, 1, 10: 1.0009, -1.0000, -2.9617
Ring: weighted kernel average / static value = -0.00015
Ring: exact S-1 = 6.66e-16, frozen S-1 = 1.5192e-04
Ring: predicted frozen S-1 = 1.5175e-04
Ring: exact spectral mean - recoil = -0.00000 eV, rms width = 415.886 eV
Ring: frozen-kernel peak shift = -3.6262 eV
Gas: r_s = 4.0, n = 0.025173 1/A^3, kF = 0.9067 1/A
Gas: eps_c = -0.8671 eV, t_c = 0.4065 eV
Gas: g(0) fit = 0.0506, ladder = 0.0533
Gas: coefficient of Q^2 in static G = 0.04891
Q, G static, G ESA, S static, S ESA (dimensionless):
  1.0  0.2919  0.2920  0.45464  0.45466
  2.0  1.0135  1.0105  1.00171  1.00133
  2.5  1.2932  1.1213  1.01464  1.00598
  3.0  1.4467  0.9730  1.01042  0.99938
  4.0  1.6502  0.9495  1.00465  0.99964
  6.0  2.6007  0.9494  1.00222  0.99993
  8.0  4.0077  0.9494  1.00131  0.99998
Q = 30: S-1 static = 9.604e-05, ESA = -1.106e-07
Q = 30: ratio to tail law, static 0.9990, ESA 1.0004
Contact value, static, cutoff Q = 20 and 40: 2.3721, 4.9647
Contact value, ESA, cutoff Q = 20 and 40: 0.1146, 0.1112
Contact growth per unit Q: 0.12963, law 0.12979
Interaction energy per electron in eV:
  r_s, reference, RPA, static, ESA, static error, ESA error
  2  -8.1199  -8.9662  -7.9481  -8.0629  0.1719  0.0571
  4  -4.3904  -5.1201  -4.2004  -4.3490  0.1900  0.0414
  10  -1.9305  -2.5016  -1.7492  -1.9216  0.1813  0.0089
r_s = 4, static - ESA from Q<4, 4-8, >8: 0.0618, 0.0420, 0.0448 eV
r_s = 4, ESA with crossover at Q = 2.0: -4.3666 eV
r_s = 4, ESA with crossover at Q = 3.0: -4.3209 eV
r_s = 4, crossover to 1 instead of 1-g(0): -4.3398 eV
checks complete
```
